**Friedel oscillations of a screened charge in a two-dimensional layer**

For a parabolic band at zero temperature and in linear response, the screened potential energy at large distance r is A sin(2k_F r)/r² + B cos(2k_F r − π/4)/r^(5/2), plus a smooth tail −C/r³ and an oscillating term in cos(2k_F r)/r³, of the same order as the tail, which is left out here. Here k_F is the Fermi wavevector, A = wa/[2π(1+a)²] and B = wa²/[π√(πk_F)(1+a)³]. At q = 2k_F, w is the strength of the centre and a is the density of states times the carrier interaction. The program asserts that the Lindhard function agrees with its defining integral, and that the full numerical transform approaches the asymptotic terms with the expected powers. It also asserts that the smooth tail alone remains when the singularity is removed, and that thermal damping follows X/sinh X within the size of the next-order term. Further assertions cover the local-field, slab, spinor-overlap and phase-shift calculations. For rough WSe2 channel parameters, with a unit charge 0.5 nm from the mid-plane and no gate, the output gives a period of 3.96 nm and A = 9.2 meV nm², with the leading ripple above the tail beyond 6.7 nm. In the Hubbard estimate, exchange raises the leading ripple felt by a test charge by a factor of 1.58. A carrier also feels the induced field reduced by 1 − G, with G = 0.42, so its ripple falls to 0.92 of A. Replacing the sheet by an isotropic slab with dielectric constant 13.8 raises A by a factor of 1.55, but this factor depends on the dielectric constant chosen and is smaller when the out-of-plane constant is lower. The output also shows that full scattering shifts the phase of the ripple by about 1.1 rad.

## Program and output

```python
"""Friedel oscillations of a screened charge in a two-dimensional carrier layer.

Result under test (T = 0, parabolic band, linear response), at large r:
    U(r) = A sin(2 kF r)/r^2 + B cos(2 kF r - pi/4)/r^(5/2) + O(r^-3)
    A = w a / (2 pi (1+a)^2),  B = w a^2 / (pi sqrt(pi kF) (1+a)^3)  at q = 2 kF
U  : potential energy of a carrier near an attractive centre
v  : carrier-carrier interaction in q space;  w : centre-carrier interaction
a  : N0 v, with N0 the density of states;     F : polarizability / N0
Internal units: nm and eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.special import gamma, j0, jv, yv

pi = np.pi
bohr = sc.value('Bohr radius') * 1e9
hartree = sc.value('Hartree energy in eV')
k_boltz = sc.value('Boltzmann constant in eV/K')
coulomb = hartree * bohr            # e^2/(4 pi eps0), eV nm
hbar2_me = hartree * bohr**2        # hbar^2/m_e, eV nm^2

# Rough typical parameters of a hole-doped WSe2 monolayer channel
mass, flavours, density_cm2 = 0.45, 2, 1.0e13
kappa, r0, dist, charge = 4.0, 4.5, 0.5, 1.0
thickness, gap, spin_split, mobility = 0.65, 1.6, 0.45, 1000.0

density = density_cm2 * 1e-14
kF = np.sqrt(4 * pi * density / flavours)
EF = hbar2_me * kF**2 / (2 * mass)
hv = hbar2_me * kF / mass
N0 = flavours * mass / (2 * pi * hbar2_me)
qs = 2 * pi * coulomb * N0 / kappa
Q = 2 * kF


def v_sheet(q):
    return 2 * pi * coulomb / (q * (kappa + r0 * q))


def w_sheet(q):
    return charge * v_sheet(q) * np.exp(-q * dist)


def lindhard(q, k):
    return 1 - np.sqrt(np.clip(1 - (2 * k / q)**2, 0, None))


def screened(q, F):
    return -w_sheet(q) / (1 + N0 * v_sheet(q) * F)


def osc_coefficient(v, w, G=0.0):
    """Coefficient of sin(2 kF r)/r^2; with a local-field factor G, for a test charge."""
    return w * N0 * v / (2 * pi * (1 + N0 * v * (1 - G))**2)


# Polarizability from its definition: kx integral done first, ky numerically
def lindhard_definition(q):
    def integrand(ky):
        c = np.sqrt(kF**2 - ky**2)
        return np.log(abs((q / 2 + c) / (q / 2 - c)))
    pts = [np.sqrt(kF**2 - q**2 / 4)] if q < Q else None
    return 2 / (pi * q) * quad(integrand, 0, kF, points=pts, limit=400)[0]


for ratio in (0.4, 1.0, 1.9, 2.01, 2.5, 5.0):
    assert abs(lindhard_definition(ratio * kF) - lindhard(ratio * kF, kF)) < 1e-6
root_ratio = (1 - lindhard_definition(2.01 * kF)) / np.sqrt(0.01)
assert abs(root_ratio - 1) < 0.005   # next term of the expansion is 0.4 percent

# Regularized integral of sqrt(x) exp(i x r), using x = y^2 and weak damping
damp, r_test = 0.02, 3.0
y = np.linspace(0, 45, 400001)
abel = simpson(2 * y**2 * np.exp((-damp + 1j * r_test) * y**2), x=y)
abel_limit = gamma(1.5) * np.exp(0.75j * pi) * r_test**-1.5
assert abs(abel / abel_limit - 1) < 0.02   # damping itself shifts it by 1 percent


# Hankel transform; q = 2 kF + y^2 above the singular point removes the root
def composite(a, b, panels):
    x, w = np.polynomial.legendre.leggauss(16)
    half = (b - a) / (2 * panels)
    mid = a + half * (2 * np.arange(panels) + 1)
    return (mid[:, None] + half * x).ravel(), np.tile(half * w, panels)


def q_grid(panels_above):
    low, w_low = composite(0, Q, 400)
    y, w_y = composite(0, np.sqrt(60 - Q), panels_above)
    return np.concatenate([low, Q + y**2]), np.concatenate([w_low, 2 * y * w_y])


def to_space(radii, q, wq, uq):
    f = q * wq * uq / (2 * pi)
    return np.array([f @ j0(q * r) for r in np.atleast_1d(radii)])


q, wq = q_grid(3000)
F0 = lindhard(q, kF)
u_q = screened(q, F0)

a2 = N0 * v_sheet(Q)
A = osc_coefficient(v_sheet(Q), w_sheet(Q))
B = w_sheet(Q) * a2**2 / (pi * np.sqrt(pi * kF) * (1 + a2)**3)
T3 = charge * (dist + 1 / qs) / (2 * pi * N0)


def lead(r):
    return A * np.sin(Q * r) / r**2


def second(r):
    return B * np.cos(Q * r - pi / 4) / r**2.5


def tail(r):
    return -T3 / r**3


# Unpolarizable sheet, centre in the plane: closed form of the coefficient
v_c = 2 * pi * coulomb / (kappa * Q)
assert np.isclose(osc_coefficient(v_c, v_c), coulomb * qs / (kappa * (Q + qs)**2))

# Remainders after one and two terms, largest value over one period
err1, err2 = [], []
for start in (100.0, 400.0):
    r = start + np.linspace(0, pi / kF, 24)
    rest = to_space(r, q, wq, u_q) - tail(r) - lead(r)
    err1.append(np.max(abs(rest) * r**2) / A)
    err2.append(np.max(abs(rest - second(r)) * r**2) / A)
slope1 = np.log(err1[1] / err1[0]) / np.log(4)
slope2 = np.log(err2[1] / err2[0]) / np.log(4)
assert abs(slope1 + 0.5) < 0.12      # next order still mixes in at these radii
assert abs(slope2 + 1.0) < 0.2
assert err2[1] < 0.02

# Without the singularity (F = 1 everywhere) only the smooth tail is left
r = 100 + np.linspace(0, pi / kF, 12)
smooth = to_space(r, q, wq, screened(q, 1.0))
assert np.max(abs(smooth / tail(r) - 1)) < 0.01

# Thermal damping: full transform with the thermally averaged polarizability
T_cold, T_room = 4.0, 300.0


def thermal_factor(r, T):
    X = 2 * pi * k_boltz * T * r / hv
    return X / np.sinh(X)


x = np.linspace(-25, 25, 801)
F_T = np.zeros_like(q)
for xi in x:
    k_i = kF * np.sqrt(1 + k_boltz * T_cold * xi / EF)
    F_T += (x[1] - x[0]) * 0.25 / np.cosh(xi / 2)**2 * lindhard(q, k_i)
L_cold = hv / (2 * pi * k_boltz * T_cold)
L_room = hv / (2 * pi * k_boltz * T_room)
r_th = (round(2 * L_cold * kF / pi) + 0.25) * pi / kF
u_hot = to_space(r_th, q, wq, screened(q, F_T))[0] - tail(r_th)
u_cold = to_space(r_th, q, wq, u_q)[0] - tail(r_th)
damp_full = u_hot / u_cold
# the second-order term is damped differently; its weight sets the tolerance
assert abs(damp_full - thermal_factor(r_th, T_cold)) < B / (A * np.sqrt(r_th))

# Hubbard local field: exchange within one flavour
G = v_sheet(np.sqrt(Q**2 + kF**2)) / v_sheet(Q) / flavours


def screened_local(F):
    a = N0 * v_sheet(Q)
    return -w_sheet(Q) * (1 - a * F / (1 + a * (1 - G) * F))


A_local = osc_coefficient(v_sheet(Q), w_sheet(Q), G)
slope_F = (screened_local(1 + 1e-4) - screened_local(1 - 1e-4)) / 2e-4
assert abs(slope_F / (2 * pi) / A_local - 1) < 1e-5


# Finite thickness: field matching for a dielectric slab, source at mid-plane
def slab(qv, t):
    eps, h = 2 * r0 / t, t / 2
    em, ep = np.exp(-qv * h), np.exp(qv * h)
    m = [[eps * qv, -eps * qv, 0], [em, ep, -em], [eps * em, -eps * ep, -kappa * em]]
    c1, c2, c3 = np.linalg.solve(np.array(m), [2 * pi * coulomb, 0, 0])
    return c1 + c2, charge * c3 * np.exp(-qv * dist)


thin = slab(Q, 1e-4)
assert np.allclose(thin, (v_sheet(Q), w_sheet(Q)), rtol=1e-3)
A_slab = osc_coefficient(*slab(Q, thickness))

# Two-band spinor overlap for backscattering from k to -k
h_k = np.sqrt(gap * EF)
vecs = [np.linalg.eigh(np.array([[gap / 2, s * h_k], [s * h_k, -gap / 2]]))[1][:, 0]
        for s in (1, -1)]
overlap2 = (vecs[0] @ vecs[1])**2
assert abs(overlap2 - 1 / (1 + 4 * EF / gap)) < 1e-10


# Linear response against full scattering in the same screened potential
def phase_shift(l, potential, r_end):
    def rhs(r, d):
        wave = jv(l, kF * r) * np.cos(d) - yv(l, kF * r) * np.sin(d)
        return -0.5 * pi * r * (2 * mass / hbar2_me) * potential(r) * wave**2
    sol = solve_ivp(rhs, (0.005 + 0.1 * l, r_end), [0.0], rtol=1e-8,
                    atol=1e-11, max_step=0.5)
    return sol.y[0, -1]


depth, radius = 0.05, 1.0            # disc well with a known phase shift
K = np.sqrt(kF**2 + 2 * mass * depth / hbar2_me)
log_der = -K * jv(1, K * radius) / jv(0, K * radius)
tan_disc = ((-kF * jv(1, kF * radius) - log_der * jv(0, kF * radius))
            / (-kF * yv(1, kF * radius) - log_der * yv(0, kF * radius)))
assert abs(np.tan(phase_shift(0, lambda r: -depth, radius)) - tan_disc) < 1e-3

R = 60.0
r_grid = np.linspace(0, R, 1201)
qc, wc = q_grid(400)
u_grid = to_space(r_grid, qc, wc, screened(qc, lindhard(qc, kF)))
u_spline = CubicSpline(r_grid, u_grid)
born = np.array([-0.5 * pi * 2 * mass / hbar2_me
                 * simpson(r_grid * u_grid * jv(l, kF * r_grid)**2, x=r_grid)
                 for l in range(41)])
mult = np.where(np.arange(41) == 0, 1, 2) * (-1.0)**np.arange(41)
back_born = -mass * screened(Q, 1.0) / (2 * hbar2_me)
# the root singularity makes this sum converge slowly with R
assert abs(mult @ born / back_born - 1) < 0.06
weak = phase_shift(0, lambda r: 1e-3 * u_spline(r), R) / 1e-3
assert abs(weak / born[0] - 1) < 0.01
full = np.array([phase_shift(l, u_spline, R) for l in range(7)])
back_full = back_born + mult[:7] @ (np.exp(1j * full) * np.sin(full) - born[:7])
phase_sum = -mass * (-charge / N0) / (2 * hbar2_me)

path = sc.hbar / sc.e * kF * 1e9 * mobility * 1e-4 * 1e9
r_s = mass / (kappa * bohr * np.sqrt(pi * density))
r_show = (np.array([2, 5, 10]) + 0.25) * pi / kF
u_show = to_space(r_show, q, wq, u_q)

print(f"inputs: mass {mass} m_e, flavours {flavours}, density {density_cm2:.1e} cm^-2")
print(f"inputs: kappa {kappa}, r0 {r0} nm, distance {dist} nm, Z {charge:.0f}")
print(f"Fermi wavevector kF = {kF:.4f} nm^-1, 2kF = {Q:.4f} nm^-1")
print(f"Fermi energy = {EF*1e3:.2f} meV, hbar vF = {hv:.4f} eV nm")
print(f"density of states N0 = {N0:.4f} eV^-1 nm^-2")
print(f"screening wavevector qs = {qs:.4f} nm^-1")
print(f"period pi/kF = {pi/kF:.4f} nm")
print(f"v(2kF) = {v_sheet(Q):.4f} eV nm^2, w(2kF) = {w_sheet(Q):.4f} eV nm^2")
print(f"a = N0 v(2kF) = {a2:.4f}, exp(-2kF d) = {np.exp(-Q*dist):.4f}")
print(f"A = {A*1e3:.4f} meV nm^2 = {A/(hartree*bohr**2):.5f} hartree bohr^2")
print(f"B = {B*1e3:.4f} meV nm^(5/2)")
print(f"tail coefficient = {T3*1e3:.3f} meV nm^3")
print(f"oscillation exceeds tail beyond r = {T3/A:.2f} nm")
print(f"(1-F)/sqrt(x/kF) at x = 0.01 kF: {root_ratio:.5f}")
print("antinodes: r (nm), then full U, leading, second, tail, sum of three (ueV)")
for r, u in zip(r_show, u_show):
    parts = np.array([u, lead(r), second(r), tail(r),
                      lead(r) + second(r) + tail(r)]) * 1e6
    print(f"  {r:7.3f} " + " ".join(f"{p:9.3f}" for p in parts))
print(f"relative remainder after A term, r near 100, 400 nm: {err1[0]:.4f}, {err1[1]:.4f}")
print(f"relative remainder after A and B, r near 100, 400 nm: {err2[0]:.5f}, {err2[1]:.5f}")
print(f"fitted powers of the remainders: {slope1:.3f}, {slope2:.3f}")
print(f"thermal length at 4 K = {L_cold:.2f} nm, at 300 K = {L_room:.3f} nm")
print(f"thermal test at r = {r_th:.2f} nm, 4 K: full {damp_full:.4f}, "
      f"X/sinh X {thermal_factor(r_th, T_cold):.4f}")
print(f"X/sinh X at r = {r_show[0]:.2f} nm: 4 K {thermal_factor(r_show[0], T_cold):.4f}, "
      f"300 K {thermal_factor(r_show[0], T_room):.1e}")
print(f"kT at 4 K = {k_boltz*T_cold*1e6:.1f} ueV, kT/EF at 300 K = {k_boltz*T_room/EF:.3f}")
print(f"mean free path at {mobility:.0f} cm2/Vs = {path:.1f} nm, "
      f"exp(-r/path) at {r_show[1]:.2f} nm = {np.exp(-r_show[1]/path):.3f}")
print(f"r_s (with kappa only) = {r_s:.2f}")
print(f"Hubbard G(2kF) = {G:.4f}, A for a test charge changes by factor {A_local/A:.3f}")
print(f"slab of {thickness} nm instead of sheet: A changes by factor {A_slab/A:.3f}")
print(f"spinor overlap squared at gap {gap} eV = {overlap2:.4f}")
print(f"spin splitting {spin_split} eV over Fermi energy = {spin_split/EF:.2f}")
print(f"U(0) = {u_grid[0]*1e3:.2f} meV, |U(0)|/EF = {abs(u_grid[0])/EF:.3f}")
print(f"linear-response phase sum = {phase_sum:.4f} rad")
print(f"phase shifts l=0,1,2: full {full[0]:.4f}, {full[1]:.4f}, {full[2]:.4f} rad")
print(f"phase shifts l=0,1,2: Born {born[0]:.4f}, {born[1]:.4f}, {born[2]:.4f} rad")
print(f"backscattering, full/Born: modulus {abs(back_full)/back_born:.3f}, "
      f"phase {np.angle(back_full):.3f} rad")
print("tests ok")
```

It prints:

```
inputs: mass 0.45 m_e, flavours 2, density 1.0e+13 cm^-2
inputs: kappa 4.0, r0 4.5 nm, distance 0.5 nm, Z 1
Fermi wavevector kF = 0.7927 nm^-1, 2kF = 1.5853 nm^-1
Fermi energy = 53.20 meV, hbar vF = 0.1342 eV nm
density of states N0 = 1.8798 eV^-1 nm^-2
screening wavevector qs = 4.2519 nm^-1
period pi/kF = 3.9633 nm
v(2kF) = 0.5126 eV nm^2, w(2kF) = 0.2320 eV nm^2
a = N0 v(2kF) = 0.9635, exp(-2kF d) = 0.4526
A = 9.2283 meV nm^2 = 0.12111 hartree bohr^2
B = 5.7393 meV nm^(5/2)
tail coefficient = 62.246 meV nm^3
oscillation exceeds tail beyond r = 6.75 nm
(1-F)/sqrt(x/kF) at x = 0.01 kF: 0.99627
antinodes: r (nm), then full U, leading, second, tail, sum of three (ueV)
    8.917    43.431   116.048    17.090   -87.777    45.360
   20.807    16.708    21.315     2.055    -6.910    16.460
   40.624     5.083     5.592     0.386    -0.928     5.049
relative remainder after A term, r near 100, 400 nm: 0.0493, 0.0275
relative remainder after A and B, r near 100, 400 nm: 0.02393, 0.00572
fitted powers of the remainders: -0.421, -1.032
thermal length at 4 K = 61.98 nm, at 300 K = 0.826 nm
thermal test at r = 123.85 nm, 4 K: full 0.5512, X/sinh X 0.5519
X/sinh X at r = 8.92 nm: 4 K 0.9966, 300 K 4.4e-04
kT at 4 K = 344.7 ueV, kT/EF at 300 K = 0.486
mean free path at 1000 cm2/Vs = 52.2 nm, exp(-r/path) at 20.81 nm = 0.671
r_s (with kappa only) = 3.79
Hubbard G(2kF) = 0.4158, A for a test charge changes by factor 1.578
slab of 0.65 nm instead of sheet: A changes by factor 1.546
spinor overlap squared at gap 1.6 eV = 0.8826
spin splitting 0.45 eV over Fermi energy = 8.46
U(0) = -107.88 meV, |U(0)|/EF = 2.028
linear-response phase sum = 1.5708 rad
phase shifts l=0,1,2: full 0.6850, 0.2484, 0.0877 rad
phase shifts l=0,1,2: Born 0.6984, 0.2319, 0.0827 rad
backscattering, full/Born: modulus 0.926, phase 1.134 rad
tests ok
```
